Extrapolating a charged-defect energy in hafnia from two supercells

**Setting**

Hafnia, HfO₂, is used as a high-permittivity gate insulator. An oxygen vacancy in it can hold or release electrons, and its energy levels matter for charge trapping. Such levels are calculated by placing one vacancy in a box of crystal, the supercell, and repeating the box periodically. The result then depends on the box size.

Consider a vacancy of charge +2e in cubic hafnia. Its formation energy E is the energy needed to create it at a stated Fermi level and a stated oxygen chemical potential, both held fixed here. For cubic supercells of edge L, take these values:

L₁ = 1.0 nm, E₁ = 2.80 eV

L₂ = 1.5 nm, E₂ = 2.90 eV

The energies are round numbers chosen for the exercise. The lattice constant of cubic hafnia is roughly 0.5 nm, so the boxes correspond to about 2×2×2 and 3×3×3 conventional cells of 12 atomic sites each: 96 and 324 sites before the oxygen atom is removed.

Assume at first that the size dependence is purely inverse-length:

E(L) = E∞ + a/L

Here E∞ is the energy of an isolated vacancy and a is a constant. The elementary charge is e, the vacuum permittivity is ε₀, and the relative permittivity of the crystal is εr.

**(a) Find a and E∞.**

*Answer.* Write the law for each cell:

E₁ = E∞ + a/L₁

E₂ = E∞ + a/L₂

Subtracting the first from the second removes E∞:

E₂ − E₁ = a(1/L₂ − 1/L₁)

The inverse lengths are 1.0000 and 0.6667 nm⁻¹, so

a = (2.90 − 2.80)/(0.6667 − 1.0000) = −0.30 eV nm

To remove a instead, multiply each equation by its own length:

L₁E₁ = L₁E∞ + a

L₂E₂ = L₂E∞ + a

Subtract and divide by L₂ − L₁:

E∞ = (L₂E₂ − L₁E₁)/(L₂ − L₁)

E∞ = (1.5 × 2.90 − 1.0 × 2.80)/0.5 = 1.55/0.5 = 3.10 eV

This is 4.97 × 10⁻¹⁹ J. Substitution returns the data: 3.10 − 0.30/1.0 = 2.80 eV and 3.10 − 0.30/1.5 = 2.90 eV. Relative to the limit, the cells are too low by 0.30 and 0.20 eV. The larger cell is still wrong by twice the difference between the two cells, so a small change from one cell to the next does not show that the energy has converged.

If L₂ grows without bound at fixed L₁, the formula gives E∞ → E₂, as it should: an infinite cell needs no correction.

**(b) Each energy is rounded to 0.01 eV. How large an error can this cause in E∞?**

*Answer.* For these lengths the result of part (a) is

E∞ = 3E₂ − 2E₁

Each input may be off by up to 0.005 eV. The worst case has errors of opposite sign, because the weights have opposite signs. The bound is therefore

|δE∞| ≤ (3 + 2) × 0.005 = 0.025 eV

For general lengths the factor 5 becomes (L₁ + L₂)/(L₂ − L₁). It grows without bound as the two lengths approach each other. Two nearly equal cells are thus a poor basis for extrapolation, even if the assumed law holds.

**(c) Explain the sign and the inverse-length form of the correction. The cubic Madelung constant is α = 2.8373. What permittivity does the slope imply?**

*Answer.* A periodic array of charges Q = 2e has infinite electrostatic energy unless it is neutralized. The calculation therefore adds a uniform background of charge −Q per cell. The unwanted energy is that of the charge with its images and the background. For a point charge in a linear, isotropic medium, L is the sole length in this problem, so the energy must have the form Q²/(ε₀εrL) times a number.

The sign and size of the number follow from a simple estimate. Replace the cubic cell by a ball of equal volume and radius R, with Q at its centre and the background spread through it. The ball is neutral and spherical, so it produces no field outside. Balls of this size centred on the lattice would overlap somewhat, because R = 0.62L exceeds L/2. The estimate ignores the overlap and treats different balls as not interacting. Write ε = ε₀εr.

The background density is −3Q/(4πR³). Adding the potentials of its shells gives the potential at the centre:

φ = −[3Q/(4πR³)] ∫₀ᴿ 4πr² dr/(4πεr) = −3Q/(8πεR)

The energy of Q in this potential is −3Q²/(8πεR).

The background also repels itself. Build it up shell by shell. The magnitude of charge already inside radius r is Qr³/R³, and the next shell adds 3Qr² dr/R³, so

U = ∫₀ᴿ (Qr³/R³)(3Qr²/R³) dr/(4πεr) = 3Q²/(20πεR)

The sum is

−3Q²/(8πεR) + 3Q²/(20πεR) = −9Q²/(40πεR)

The attraction wins, so the total is negative. The energy of a point charge in its own field is left out because it belongs to the isolated defect.

For the actual cubic array the energy is written

ΔE = −αQ²/(8πε₀εrL)

Equating this form to the ball estimate gives α = 9L/(5R). Equal volumes require L/R = (4π/3)^(1/3) = 1.612, hence α ≈ 2.90. The lattice sum gives 2.8373, about 2% less than the estimate.

With Q = qe and q = 2, the slope is

a = −q²α[e²/(4πε₀)]/(2εr)

Using e²/(4πε₀) = 1.4400 eV nm and solving for the permittivity,

εr = 4 × 2.8373 × 1.4400/(2 × 0.30) = 27.2

The rounding considered in part (b) can change E₂ − E₁ by up to 0.01 eV, and hence the slope by up to 0.03 eV nm. The data therefore place εr only between about 25 and 30; the third figure is kept for later arithmetic.

Since q enters squared, a charge of −2e would also be lowered, and a charge of ±e in the same medium would have a quarter of the slope, −0.075 eV nm.

The permittivity must match the calculation. If the ions relax around the charge, both electrons and ions screen it, and the static permittivity applies. If the ions are frozen, the smaller electronic permittivity applies, and the slope is steeper.

**(d) The energies above refer to a Fermi level 1.30 eV above the valence-band edge. The neutral vacancy has a formation energy of 6.50 eV, taken as independent of cell size. Find the (2+/0) level before and after extrapolation.**

*Answer.* The (2+/0) level is the Fermi level F at which the two charge states have equal formation energy. Creating the 2+ state releases two electrons to a reservoir at energy F. Its formation energy therefore rises by 2 eV for each 1 eV rise in F:

E(2+; F) = E + 2(F − 1.30 eV)

The neutral state exchanges no electrons with the reservoir, so its energy E₀ does not depend on F. Setting the energies equal,

E₀ = E + 2(F − 1.30 eV)

F = 1.30 eV + (E₀ − E)/2

The three values of E give

cell 1: F = 1.30 + (6.50 − 2.80)/2 = 3.15 eV

cell 2: F = 1.30 + (6.50 − 2.90)/2 = 3.10 eV

limit: F = 1.30 + (6.50 − 3.10)/2 = 3.00 eV

All are measured from the valence-band edge. The 3.10 eV level from cell 2 and the 3.10 eV formation energy found in part (a) are different quantities that happen to share a value.

The charged state is too low in a finite cell, so it remains favourable up to too high a Fermi level. The level error has the opposite sign to the formation-energy error and half its size. Whether this crossing is also a stable charge transition depends on the 1+ state, whose energy is not given: it must not lie below the other two at the crossing.

**(e) Suppose the true energy contains a further term b/L³. Find its effect on the two-cell result. Estimate it for a defect charge of Gaussian width s = 0.10 nm, and for a relaxation volume ΔV = 0.010 nm³ in a crystal of bulk modulus B = 200 GPa.**

*Answer.* The formula of part (a) is linear in the energies, so the extra term contributes

δ = (L₂b/L₂³ − L₁b/L₁³)/(L₂ − L₁)

δ = b(1/L₂² − 1/L₁²)/(L₂ − L₁)

Put the bracket over a common denominator and factor L₁² − L₂² = −(L₂ − L₁)(L₁ + L₂):

δ = −b(L₁ + L₂)/(L₁²L₂²)

For these cells δ = −(2.5/2.25)b = −1.111b, with b in eV nm³ and δ in eV. A positive b makes the extrapolated energy too low.

*Finite width.* Replace the point charge by a spherical Gaussian with standard deviation s along each axis. Charges in different cells barely overlap when s is much smaller than L, so they still act on each other as points. The interaction with the background does change. The background density is −Q/L³, and Poisson's equation gives its potential the curvature

∇²φ = Q/(ε₀εrL³)

Averaging the quadratic part of φ over the Gaussian adds s²∇²φ/2, because each squared coordinate has mean s² and the mixed products average to zero. Multiplication by Q gives the energy change:

Q²s²/(2ε₀εrL³)

Thus b = q²e²s²/(2ε₀εr). Since e²/ε₀ = 4π × 1.4400 eV nm,

b = 4 × 4π × 1.4400 × 0.10²/(2 × 27.2) = 0.0133 eV nm³

δ = −1.111 × 0.0133 = −0.015 eV

The Gaussian's own energy in its own field is independent of L and belongs to E∞.

*Fixed volume.* Suppose the cell would expand by ΔV if free, but is held at volume L³. In linear elasticity, compressing it by v from its relaxed volume requires a pressure Bv/L³, when ΔV is much smaller than L³. The work is

W = ∫₀^ΔV (Bv/L³) dv = B(ΔV)²/(2L³)

This is the cost relative to a cell that is free to expand. Such a cell does not represent the isolated vacancy either. In an isotropic crystal its images add to the expansion, which lowers its energy, and the isolated energy lies between those of the free and the fixed cell. The coefficient for fixed volume is therefore positive and at most b = B(ΔV)²/2. In SI units this bound is

b = 2.00 × 10¹¹ × (1.0 × 10⁻²⁹)²/2 = 1.00 × 10⁻⁴⁷ J m³

which equals 0.0624 eV nm³. Hence, for an isotropic crystal, δ lies between zero and −1.111 × 0.0624 = −0.069 eV; its value within this range depends on the shear modulus G. The bound is multiplied by B/(B + 4G/3), so it is reached only as G → 0, and G = 100 GPa gives about −0.042 eV. The value −0.069 eV in the numerical output is this bound. For these chosen parameters the elastic effect can be larger than both the width effect and the rounding bound. It scales as (ΔV)², so half the relaxation volume would give a quarter of the shift.

**(f) Can the two energies confirm the inverse-length law? Would a third cell of 2.0 nm settle the matter?**

*Answer.* Two energies cannot confirm a law with two free constants, since the constants can be adjusted to fit both. For instance, a pure inverse-cube law, E = E∞ + c/L³, also fits. Multiplying each equation by its L³ and subtracting, as in part (a), gives

E∞ = (3.375 × 2.90 − 1.000 × 2.80)/2.375 = 2.942 eV

This lies about 0.16 eV below the inverse-length result. The choice of law therefore needs a physical reason, and for a charged, localized defect part (c) supplies it.

A second alternative keeps the inverse-length term but fixes its slope from a rough static permittivity of 22:

a = −4 × 2.8373 × 1.4400/(2 × 22) = −0.371 eV nm

The two data then determine E∞ and b:

2.80 = E∞ − 0.371/1.0 + b/1.000

2.90 = E∞ − 0.371/1.5 + b/3.375

Solving this pair gives b = 0.0338 eV nm³ and E∞ = 3.138 eV, about 0.04 eV above the original answer.

At 2.0 nm the pure inverse-length law predicts 3.10 − 0.30/2.0 = 2.950 eV. The alternative with the rough slope predicts 2.956 eV. The difference is 0.006 eV, so energies rounded to 0.01 eV could not reliably separate these two laws. The inverse-cube law is easier to exclude: its coefficient is c = 2.80 − 2.942 = −0.142 eV nm³, and it predicts 2.942 − 0.142/8 = 2.924 eV. A third cell can thus rule out a badly wrong law, but it does not settle the limit. If E∞, a and b are all fitted to three energies rounded to 0.01 eV, the rounding alone can shift E∞ by nearly 0.07 eV.

**(g) What does the result mean for a real hafnia gate insulator?**

*Answer.* The cell sizes suit cubic hafnia, a phase that in pure bulk form is stable only at very high temperature, so a relaxed cell may distort away from it. The implied permittivity of 27.2 lies between the rough value of 22, typical of films, and the value near 29 calculated for the cubic phase. Using the rough value with a free inverse-cube term moves the formation energy by about +0.04 eV. This shift depends on the permittivity assumed: 29 in place of 22 would give about −0.01 eV. If the volume was held fixed and the chosen elastic parameters apply, the elastic effect in an isotropic crystal makes the two-cell result too low by up to about 0.07 eV. Cubic hafnia is elastically anisotropic, its stiffness depending on direction, and the effect can then exceed this figure. These estimates should not simply be added: the fitted b in part (f) may already contain part of the elastic effect.

A gate film also departs from the model in structure, thickness and temperature. It may be amorphous or contain grains of other crystal phases, so its vacancies have different surroundings and a spread of energies. A single crystalline site cannot give that spread, and its size is not estimated here. The film may be only a few nanometres thick. The charge induced in a nearby metal electrode then lowers the energy of the 2+ vacancy, by an amount that can be comparable with the corrections above. A layer of lower permittivity on the other side, such as an SiO₂ interlayer, raises it, so the net sign depends on where in the film the vacancy sits. At temperature T, each k_B of formation entropy (k_B is Boltzmann's constant) changes the formation free energy by −k_BT. This is −0.026 eV at 300 K and −0.11 eV at 1300 K, a temperature representing a hot anneal.

Extrapolation removes the dependence on cell size within the assumed law. It does not remove errors of the electronic-structure method that are the same in every cell. Under the stated inverse-length law the answer is 3.10 eV, with a rounding uncertainty of at most 0.025 eV; the estimates above show that departures from the law can matter more than the rounding. The main values are listed in the numerical output.

Computed values

```
cell length 1: 1.0 nm
cell length 2: 1.5 nm
energy in cell 1: 2.80 eV
energy in cell 2: 2.90 eV
inverse length 1: 1.0000 1/nm
inverse length 2: 0.6667 1/nm
slope a: -0.30 eV nm
extrapolated energy: 3.10 eV
extrapolated energy: 4.967 1e-19 J
finite-size error, cell 1: -0.30 eV
finite-size error, cell 2: -0.20 eV
defect charge: 2 e
e^2/(4 pi eps0): 1.4400 eV nm
cubic Madelung constant alpha: 2.8373
relative permittivity implied by slope: 27.2
Fermi level of given energies above valence edge: 1.30 eV
neutral formation energy: 6.50 eV
(2+/0) level from cell 1: 3.15 eV
(2+/0) level from cell 2: 3.10 eV
(2+/0) level after extrapolation: 3.00 eV
half unit of last input digit: 0.005 eV
largest rounding error of limit, plus or minus: 0.025 eV
error of limit per unit b: -1.111 1/nm^3
Gaussian charge width s: 0.10 nm
width coefficient b: 0.0133 eV nm^3
error of limit from charge width: -0.015 eV
rough bulk modulus: 200 GPa
chosen relaxation volume: 0.010 nm^3
elastic coefficient b: 0.0624 eV nm^3
error of limit from fixed volume: -0.069 eV
rough static permittivity of hafnia: 22
slope from rough permittivity: -0.371 eV nm
fitted b with that slope: 0.0338 eV nm^3
limit with that slope and free b: 3.138 eV
limit if law were purely inverse-cube: 2.942 eV
third cell length: 2.0 nm
third cell energy, pure inverse-length law: 2.950 eV
third cell energy, rough slope and free b: 2.956 eV
free-energy change per k_B of entropy at 300 K: -0.026 eV
free-energy change per k_B of entropy at 1300 K: -0.112 eV
```
